# Gauge dependence of the minimum in the scalar QED potential

**Q:** I computed the one-loop effective potential of scalar QED and found its minimum. The position of the minimum is the strength of the condensate, and it gives the photon its mass, so I count it as an observable. A colleague in another gauge gets a different number. One of us must have made an error.

**A:** Not necessarily. Look first at what the position is. Write the complex field as $\Phi=(H+i\chi)/\sqrt2$, with $D=\partial-ieA$. An infinitesimal gauge transformation is

$$\delta A_\mu=\partial_\mu\alpha,\qquad \delta H=-e\alpha\chi,\qquad \delta\chi=e\alpha H .$$

The argument of the potential is the mean $\varphi=\langle H\rangle$, and $H$ is not gauge invariant. The mean exists at all because the gauge was fixed, so it may depend on how.

**Q:** "May depend" is weak. Can you compute how it depends?

**A:** Yes. I use the Euclidean action $S=\int[\tfrac14F_{\mu\nu}^2+|D\Phi|^2+V_0]$ and a family of gauges with two constants, $\xi$ and $u$:

$$F=\partial\cdot A-u\chi,\qquad \text{weight } e^{-\frac12\int\hat F^2},\qquad \hat F=F/\sqrt\xi .$$

Here $u\ge0$ does not depend on $\varphi$, and $\varphi>0$. The reflection $A\to-A$, $\chi\to-\chi$ leaves everything unchanged, so $\langle\chi\rangle=0$. With a source $J$ for $H$,

$$Z[J]=\int DA\,D\Phi\ \mathrm{Det}\mathcal M\ e^{-S-\frac12\int\hat F^2+\int JH},\qquad \mathcal M=\frac{\delta\hat F}{\delta\alpha}.$$

Split the integral into gauge orbits, each with coordinate $\alpha$. Since $\mathrm{Det}\mathcal M$ is the Jacobian from $\alpha$ to $\hat F$, the measure along an orbit is $D\alpha\,\mathrm{Det}\mathcal M=D\omega$, where $\omega$ is the value of $\hat F$. This assumes that $\alpha\to\hat F$ is invertible, as it is in perturbation theory.

Now change $\hat F$ to $\hat F+\delta\hat F$. The weight at given $\omega$ is the same, but $\omega$ now labels another point of the orbit, where the old function equals $\omega-\delta\hat F$. That point is reached by $\alpha=-\mathcal M^{-1}\delta\hat F$. The action $S$ does not notice the move; the source term does, because $H$ changes by $-e\alpha\chi=e\chi\mathcal M^{-1}\delta\hat F$. With $W=\ln Z$,

$$\delta W=\int J\,\langle e\chi\,\mathcal M^{-1}\delta\hat F\rangle .$$

**Q:** That concerns $W$ at fixed source. I minimize $V$ at fixed field.

**A:** For constant $J$ and volume $\Omega$, $V(\varphi)=J\varphi-W/\Omega$ with $\varphi=\Omega^{-1}\partial W/\partial J$ and $V'=J$. When the gauge changes at fixed $\varphi$, $J$ changes too, but the terms with $\delta J$ cancel: $\delta J\,\varphi-\delta J\,\Omega^{-1}\partial W/\partial J=0$. What remains is $\delta V=-\delta W|_J/\Omega$. For either parameter $p=\xi,u$ this is the Nielsen identity:

$$\frac{\partial V}{\partial p}=-C_p\,V',\qquad C_p=e\langle\chi\,\mathcal M^{-1}\partial_p\hat F\rangle .$$

**Q:** So the potential moves wherever it has a slope. What happens at the minimum?

**A:** Let $V'(\varphi_*,p)=0$, with $C_p$ regular there and $V''\neq0$. The value obeys

$$\frac{dV(\varphi_*)}{dp}=\partial_pV+V'\frac{d\varphi_*}{dp}=0,$$

because both terms contain $V'$. For the position, differentiate the identity with respect to $\varphi$: $\partial_pV'=-C_p'V'-C_pV''$, which is $-C_pV''$ at the extremum. The condition $V'(\varphi_*,p)=0$ must persist, so $\partial_pV'+V''\,d\varphi_*/dp=0$, and

$$\frac{d\varphi_*}{dp}=C_p(\varphi_*).$$

A change of gauge carries the extremum sideways at constant height.

**Q:** Then at least the curvature at the minimum, the Higgs mass squared, should be safe.

**A:** It is not. A second differentiation gives $\partial_pV''=-2C_p'V''-C_pV'''$ at the extremum. The motion of the extremum adds $V'''C_p$, so

$$\frac{dV''(\varphi_*)}{dp}=-2C_p'\,V''.$$

The curvature is the inverse Higgs propagator at zero momentum (tree mass squared plus self-energy), whereas the physical mass is fixed by the pole of the propagator, at nonzero momentum.

**Q:** I would like to see this in the actual one-loop potential.

**A:** Take $V_0=-\tfrac12\lambda v^2\varphi^2+\tfrac14\lambda\varphi^4$, with tree minimum $v$, and put $H=\varphi+h$. Define

$$M=e\varphi,\quad G=uM,\quad m_G^2=V_0'/\varphi,\quad m_H^2=V_0''.$$

The field $h$ and the three transverse photon modes decouple, with $k^2+m_H^2$ and $k^2+M^2$. The longitudinal photon enters through $b=\partial\cdot A$, for which $A_L^2\to b^2/k^2$. The term $\tfrac12(\partial\chi-MA)^2$ contains $-MA\cdot\partial\chi$, which becomes $+M\chi b$ by partial integration. The gauge-fixing term adds $b^2/2\xi-u\chi b/\xi+u^2\chi^2/2\xi$. The quadratic form in $(b,\chi)$ is therefore

$$N=\begin{pmatrix}M^2/k^2+1/\xi & M-u/\xi\\ M-u/\xi & k^2+m_G^2+u^2/\xi\end{pmatrix}.$$

Its determinant, times $\xi k^2$, is

$$\mathcal D=(k^2+\xi M^2)\Big(k^2+m_G^2+\frac{u^2}{\xi}\Big)-\xi k^2\Big(M-\frac u\xi\Big)^2 .$$

On expansion, the terms $\xi M^2k^2$ and $k^2u^2/\xi$ cancel, leaving $k^4+2uMk^2+u^2M^2$ and the terms with $m_G^2$:

$$\mathcal D=(k^2+G)^2+m_G^2(k^2+\xi M^2).$$

The variation of $F$ in the background is $(\partial^2-ue\varphi)\alpha$, so the Faddeev–Popov determinant contributes $-\int\ln(k^2+G)$ to $V$, where $\int$ means $d^4k/(2\pi)^4$. Constant factors of $\xi$ cancel against those in $\mathcal M$. The gauge-dependent sector is

$$V_g=\tfrac12\int\ln\mathcal D-\int\ln(k^2+G)=\tfrac12\int\ln\!\Big[1+\frac{m_G^2(k^2+\xi M^2)}{(k^2+G)^2}\Big].$$

At $\varphi=v$, $m_G^2=0$ and $V_g=0$ for every $\xi$ and every $u>0$.

**Q:** Does its slope in $\xi$ and $u$ agree with your $C_p$, or only its zero?

**A:** Compute $C_p$ from propagators. At this order $\mathcal M\to-(k^2+G)/\sqrt\xi$, while $\partial_u\hat F=-\chi/\sqrt\xi$ and $\partial_\xi\hat F=-F/(2\xi^{3/2})$. Hence

$$C_u=e\int\frac{\langle\chi\chi\rangle}{k^2+G},\qquad C_\xi=\frac{e}{2\xi}\int\frac{\langle\chi F\rangle}{k^2+G}.$$

Inverting $N$, whose determinant is $\mathcal D/(\xi k^2)$, gives

$$\langle\chi\chi\rangle=\frac{k^2+\xi M^2}{\mathcal D},\qquad \langle\chi b\rangle=-\frac{(\xi M-u)k^2}{\mathcal D},$$

$$\langle\chi F\rangle=\langle\chi b\rangle-u\langle\chi\chi\rangle=-\frac{\xi M(k^2+G)}{\mathcal D}.$$

Therefore

$$C_u=e\int\frac{k^2+\xi M^2}{(k^2+G)\mathcal D},\qquad C_\xi=-\tfrac12e^2\varphi\int\frac1{\mathcal D}.$$

Now differentiate $V_g$ directly:

$$\partial_\xi V_g=\tfrac12m_G^2M^2\int\frac1{\mathcal D},$$

$$\partial_uV_g=M\int\frac{(k^2+G)^2-\mathcal D}{(k^2+G)\mathcal D}=-Mm_G^2\int\frac{k^2+\xi M^2}{(k^2+G)\mathcal D}.$$

With $M=e\varphi$ and $V_0'=\varphi m_G^2$ these are $-C_\xi V_0'$ and $-C_uV_0'$.

**Q:** Those integrals diverge. Does renormalization spoil the identity?

**A:** At one loop, not in dimensional regularization with minimal subtraction ($\overline{\rm MS}$, scale $\mu$). The equalities hold between integrands, hence in $d$ dimensions, and $V_0'$ is finite, so the poles match as well. At large $k$ the gauge-dependent $k^{-4}$ term in the integrand of $V_g$ is

$$\tfrac12m_G^2(\xi M^2-2G)=\tfrac12V_0'\,(\xi e^2\varphi-2eu).$$

A divergence proportional to $V_0'$ times a linear function of $\varphi$ is a rescaling and a shift of the field. It does not touch $\lambda$ or $v$, which can be held fixed while the gauge changes.

I tested both identities away from the minimum, at $\varphi=1.3$, $\xi=2.5$, $u=0.7$, with $e=1$, $\lambda=0.5$, $\mu=v$ and all dimensionful quantities in units of $v$. The propagators came from numerical inversion of the full photon–Goldstone form. There $V_0'=0.4485$, $C_\xi=0.000848$ and $C_u=0.007696$. The products $-C_pV_0'$ are $-0.000380$ and $-0.003452$, equal to the derivatives of the potential within the numerical tolerance. The integrand of $C_\xi$ is negative here, yet its renormalized value is positive: a subtracted integral need not keep its sign.

**Q:** How far does the minimum move?

**A:** Let $\hbar$ count loops, $V=V_0+\hbar V_1+\dots$. Expanding $V'(v+\hbar\varphi_1)=0$ to first order gives $\varphi_1=-V_1'(v)/V_0''(v)$. The finite parts follow from

$$\tfrac12\int\ln(k^2+R)=\frac{R^2}{64\pi^2}\Big(\ln\frac R{\mu^2}-\frac32\Big).$$

For the transverse photon, the $3-2\varepsilon$ polarizations multiply the pole $-R^2/(64\pi^2\varepsilon)$ and leave an extra $+2R^2/64\pi^2$. Its contribution is thus $3M^4(\ln M^2/\mu^2-5/6)/64\pi^2$.

In the example $M^2=m_H^2=\mu^2=1$ at $v$, so the logarithms vanish. Using $\frac{d}{dR}[R^2(\ln R-c)]=R(2\ln R-2c+1)$, with $dM^2/d\varphi=2$ and $dm_H^2/d\varphi=3$,

$$V_1'(v)\big|_{\rm photon+Higgs}=\frac{3(-\frac23)(2)+(-2)(3)}{64\pi^2}=-\frac{10}{64\pi^2}=-0.01583 .$$

Since $V_0''=1$, this moves the minimum by $+0.01583$ in every gauge.

For the rest, $(m_G^2)'=V_0''/v$ at $v$, so $V_g'(v)=\frac{V_0''}{2v}I$ with

$$I=\int\frac{k^2+\xi M^2}{(k^2+G)^2}=\int\frac1{k^2+G}+(\xi M^2-G)\int\frac1{(k^2+G)^2}.$$

Differentiating the logarithmic integral once and twice gives $G(L-1)/16\pi^2$ and $-L/16\pi^2$ for the two integrals, with $L=\ln(G/\mu^2)$. The gauge part of the shift is

$$\varphi_1^{g}=-\frac{I}{2v}=-\frac{G(2L-1)-\xi M^2L}{32\pi^2v}.$$

For $\xi=u=1$, $G=1$ and $L=0$, so $\varphi_1^g=1/(32\pi^2)=0.0032$. For $\xi=u=10$, $L=2.303$ and $\varphi_1^g=-(36.05-23.03)/315.8=-0.0412$. In Landau gauge, $\xi=u=0$, it vanishes. With $\hbar=1$:

| gauge | position | value |
|---|---|---|
| $\xi=0,\ u=0$ | 1.0158 | −0.131333 |
| $\xi=1,\ u=1$ | 1.0190 | −0.131333 |
| $\xi=10,\ u=10$ | 0.9746 | −0.131333 |
| $\xi=0,\ u=3$ | 1.0045 | −0.131333 |

The value is $V_0(v)+V_1(v)=-0.125000-0.006333$. Relative to $v$, the minimum moves up in one gauge and down in another, so even the sign of the correction has no gauge-independent meaning. The curvatures in the last three gauges are 1.063, 0.982 and 1.101, against 1 at tree level. In Landau gauge $V_g$ contains $m_G^4\ln m_G^2$, whose second derivative diverges at $v$, so this expansion gives no finite curvature there.

**Q:** I minimized $V_0+V_1$ numerically, and my value at the minimum does differ from my colleague's. That contradicts your table.

**A:** I find the same: numerical minimization gives values from $-0.13134$ to $-0.13164$ in these four gauges. The spread, $3\times10^{-4}$, is about 5% of the one-loop term. Your minimization keeps part of the next order. Put $\varphi_*=v+\hbar\varphi_1$ into the truncated potential:

$$V_0(v)+\hbar V_1(v)+\hbar^2\Big[V_1'\varphi_1+\tfrac12V_0''\varphi_1^2\Big]=V_0(v)+\hbar V_1(v)-\hbar^2\frac{V_1'^2}{2V_0''}.$$

The last term depends on the gauge. At $\hbar=0.001$ the difference between the gauges $\xi=1$ and $\xi=10$ is $1.424\times10^{-4}\hbar^2$, as this term predicts, while the positions differ by $0.0444\,\hbar$.

The consistent $\hbar^2$ term also includes $V_2(v)$. The identity at second order is $\partial_pV_2=-C_1V_1'-C_2V_0'$, where $C_1,C_2$ are the one- and two-loop parts of $C_p$. At $v$ this is $-C_1V_1'$. At first order $\partial_pV_1'(v)=-C_1V_0''$, so

$$\partial_p\Big[-\frac{V_1'^2}{2V_0''}\Big]=-\frac{V_1'\,\partial_pV_1'}{V_0''}=+C_1V_1'.$$

The sum is gauge independent. I have not computed $V_2$; the identity fixes how its value at $v$ varies with the gauge.

**Q:** Are there gauges in which even this expansion fails?

**A:** Yes, for the position. Keep $\xi>0$ and let $u\to0$, which leads to the Fermi gauges. Then $G\to0$ and

$$\varphi_1^g\to\frac{\xi M^2L}{32\pi^2v}\to-\infty .$$

The cause is infrared: at $v$, $C_\xi=-\tfrac12e^2v\int(k^2+G)^{-2}$ diverges logarithmically. At $\xi=1$ the total shift is $-0.013$ for $u=10^{-4}$ and $-0.101$ for $u=10^{-16}$. The growth is slow but unbounded, so the loop expansion of the position breaks down. The one-loop value at $v$ does not change along the way, since $V_g(v)=0$ for each $u>0$.

**Q:** All of this is perturbative. Could the separation of height and position be an artefact of the loop expansion?

**A:** Here is a case without that expansion: an ordinary integral over three real numbers $A,h,\chi$, where $h$ is now the whole field and the symmetry is $A\to A+\alpha$, $h+i\chi\to e^{iq\alpha}(h+i\chi)$. Take

$$S=\tfrac14(h^2+\chi^2-1)^2-g(h\cos qA+\chi\sin qA),\qquad F=A-w\chi,$$

with Faddeev–Popov factor $(1-qwh)/\sqrt\xi$. Along an orbit $\chi$ stays bounded, so $F$ runs from $-\infty$ to $\infty$. The signed factor therefore counts each $F$ once on balance, even if $F$ turns back on the way. In the source identity $\mathcal M^{-1}$ cancels the factor, so its zeros cause no singularity. For large $w$ the signed weight is no longer a probability and $\ln Z$ need not be convex in $J$; in the cases below the region with a negative factor carries negligible weight.

For $q=0.6$, $g=0.8$, the identity passed its test at $J=0.4$ for both parameters. The extremum of $J\varphi-\ln Z$ lies at $J=0$, with height $-\ln Z(0)$ and position $\langle h\rangle$. For $(\xi,w)=(0.5,0.1)$, $(1.2,0.3)$ and $(2.0,0.5)$ the height is $-3.299221$ each time, while the position is 0.492, 0.316 and 0.127. This is a model of the gauge structure, not of field theory with its divergences.

**Q:** But the photon mass is $e$ times the position, and that mass can be measured.

**A:** At tree level it is. At one loop $e\varphi_*$ would be 1.019 in one gauge of the table and 0.975 in another, with the same $e$, $\lambda$ and $v$. It therefore cannot be the physical mass by itself; the photon self-energy enters at the same order.

**Q:** Is the height of the minimum an observable, then?

**A:** Gauge independence is necessary for that, not sufficient. A constant can be added to $V$ without changing the field equations. A difference between two extrema is free of that constant. At $\varphi=0$ both $M$ and $G$ vanish, and $V_g=\tfrac12\int\ln(1+m_G^2/k^2)$ contains neither $\xi$ nor $u$. For $u\neq0$ the one-loop potential has a slope at $\varphi=0$, so the symmetric extremum is also displaced at order $\hbar$. The slope is complex, like $V$ itself there; its real part, $ue\,m_G^2(\ln|m_G^2/\mu^2|-1)/16\pi^2$, is positive in the example and moves the extremum to $\varphi>0$. The ghost term $G^2\ln G$ makes the one-loop curvature diverge logarithmically as $\varphi\to0$, which affects the height only beyond order $\hbar$. Since $V_0'(0)=0$, its height to that order is still $V_0(0)+\hbar V_1(0)$. The difference in energy density between the broken and the symmetric extremum, to one loop and in units of $v^4$, is $-0.1296$ in all four gauges. It uses the real part at $\varphi=0$, where the negative mass squared makes the potential complex, and it still refers to $\overline{\rm MS}$ parameters at $\mu=v$. You and your colleague can compare that number, or the height at fixed parameters. Your different positions are no sign of an error. The numerical output below gives further digits.

## Computed results

```
inputs: e=1.0, lambda=0.5, v=1.0, mu=1.0 (units of v)
tree masses squared at v: photon 1.0000, Higgs 1.0000 v^2
tree value V0(v) = -0.125000 v^4
one-loop term V1(v) = -0.006333 v^4
Nielsen test point: phi=1.3 v, xi=2.5, u=0.7 v
  C_xi = 0.000848 v, C_u = 0.007696 (dimensionless)
  V0' = 0.448500 v^3
  dV1/dxi = -0.00038011, -C_xi V0' = -0.00038011 v^4
  dV1/du = -0.00345165, -C_u V0' = -0.00345165 v^3
expanded to one loop, hbar=1: location [v], value [v^4]
  Landau xi=0 u=0: 1.015831, -0.13133257
  R-gauge xi=1 u=1: 1.018998, -0.13133257
  R-gauge xi=10 u=10: 0.974588, -0.13133257
  mixed xi=0 u=3: 1.004459, -0.13133257
naive minimum of V0+V1, hbar=1: location [v], value [v^4]
  Landau xi=0 u=0: 1.015550, -0.13145686
  R-gauge xi=1 u=1: 1.018335, -0.13150841
  R-gauge xi=10 u=10: 0.975194, -0.13164433
  mixed xi=0 u=3: 1.004073, -0.13134168
one-loop curvature at the minimum [v^2] (expanded)
  R-gauge xi=1 u=1: 1.063326
  R-gauge xi=10 u=10: 0.981797
  mixed xi=0 u=3: 1.101106
V(broken) - Re V(symmetric), one loop = -0.12959654 v^4
xi=1 gauge minus xi=10 gauge, naive minimum, hbar=0.001:
  location difference/hbar = 0.044409 v
  value difference/hbar^2 = 1.4243e-04, predicted 1.4243e-04 v^4
xi=1, u->0: one-loop shift of the location [v]
  u = 1e-02 v: 0.001573
  u = 1e-04 v: -0.013325
  u = 1e-08 v: -0.042494
  u = 1e-16 v: -0.100819
ordinary integral: charge q=0.6, coupling=0.8 (dimensionless)
  source identity at J=0.4, xi=1.2, w=0.3:
  d lnZ/dxi = -0.0328207, right side -0.0328207
  d lnZ/dw = -0.2289814, right side -0.2289814
  J=0, xi=0.5, w=0.1: -lnZ = -3.29922085, <h> = 0.491794
  J=0, xi=1.2, w=0.3: -lnZ = -3.29922085, <h> = 0.315759
  J=0, xi=2.0, w=0.5: -lnZ = -3.29922085, <h> = 0.127456
```
